\section*{When a surface oxide is stable below bulk-oxide coexistence}

\section{The oxygen window of a surface oxide}

A calculation of adsorption, reaction or further oxidation on a metal in oxygen must start from a surface model: the clean metal, a chemisorbed oxygen layer, or a thin oxide. Comparing the oxygen potential with the formation energy of the bulk oxide does not settle the choice. Below bulk coexistence a thick oxide decomposes, yet a film of one or two layers may be the equilibrium surface, because it replaces a costly metal surface by a cheaper oxide surface and an interface. Beating the clean metal is still not enough: the film must also beat every other arrangement of oxygen on the surface.

\subsection{Grand potential and the saving at coexistence}

Let $\Delta\mu$ be the chemical potential of oxygen per atom, measured from half an O$_2$ molecule in its vibrational ground state. The metal crystal supplies or takes up metal atoms at its own bulk chemical potential. Let $g<0$ be the free energy of forming bulk oxide from metal and oxygen, per O atom, on the same reference. Metal and bulk oxide coexist when adding oxygen to the oxide costs nothing, that is, at $\Delta\mu=g$.

A surface phase $j$ contains $N_j$ oxygen atoms per area, and its formation from clean metal and reference oxygen costs $F_j$ per area. For now the phases are flat and ordered, have fixed composition and are in equilibrium with the gas. Taking $N_j$ atoms from the reservoir at potential $\Delta\mu$ gives the grand potential relative to the clean surface,
\begin{equation}
\Delta\gamma_j=F_j-N_j\Delta\mu .
\label{eq:grand}
\end{equation}
Define the saving at coexistence as
\begin{equation}
S_j=N_jg-F_j .
\label{eq:saving}
\end{equation}
Substituting $F_j=N_jg-S_j$ into \eqref{eq:grand} gives
\begin{equation}
\Delta\gamma_j=-S_j+N_j(g-\Delta\mu).
\label{eq:line}
\end{equation}
The second term is the bulk cost: below coexistence each oxygen atom bound as bulk oxide costs $g-\Delta\mu>0$. The first term is what the surface gains. Clean metal has $N=S=0$. Phase $j$ beats it when $\Delta\gamma_j<0$, so in a comparison with clean metal alone its range below coexistence has the width
\begin{equation}
w_j^{\rm clean}=S_j/N_j ,\qquad S_j>0 .
\label{eq:cleanwidth}
\end{equation}

\subsection{The window among competing phases}

Take all $N_j$ to be different; of two phases with equal $N$, the one with the smaller $F$ is kept. Phase $j$ beats a phase $i$ with less oxygen when
\begin{align}
-S_j+N_j(g-\Delta\mu)&<-S_i+N_i(g-\Delta\mu),\nonumber\\
(N_j-N_i)(g-\Delta\mu)&<S_j-S_i,\nonumber\\
\Delta\mu&>g-\frac{S_j-S_i}{N_j-N_i}.
\label{eq:pairlow}
\end{align}
The division keeps the inequality because $N_j-N_i>0$. Against a phase $k$ with more oxygen the divisor $N_j-N_k$ is negative, the inequality reverses, and
\begin{equation}
\Delta\mu<g-\frac{S_k-S_j}{N_k-N_j}.
\label{eq:pairhigh}
\end{equation}
All these conditions must hold together with $\Delta\mu<g$. The strictest lower limit comes from the smallest quotient in \eqref{eq:pairlow}, the strictest upper limit from the largest in \eqref{eq:pairhigh}:
\begin{equation}
g-\min_{N_i<N_j}\frac{S_j-S_i}{N_j-N_i}
<\Delta\mu<
g-\max\left\{0,\max_{N_k>N_j}\frac{S_k-S_j}{N_k-N_j}\right\}.
\label{eq:window}
\end{equation}
The window exists if the left side is smaller than the right. This requires $S_j>S_i$ for every phase with less oxygen, which is stronger than $S_j>0$. Just below coexistence the bulk cost in \eqref{eq:line} vanishes, and the phase with the largest saving wins.

The difference between the two conditions was probed with 300 random sets of five phases plus the clean surface. Savings were drawn uniformly between $-2$ and $5$~eV/nm$^2$ and oxygen densities between 1 and 30~nm$^{-2}$. Direct minimization of \eqref{eq:grand}, at 40 potentials per set, always selected the phase named by \eqref{eq:window}. Of the 1500 phases, 633 had $S_j>0$ but no window. That fraction belongs to this choice of distribution; it shows only that a positive saving does not suffice.

\subsection{The saving of an oxide film}

For a thick film, $F$ consists of the bulk term $Ng$, the new oxide surface and interface, and the lost metal surface:
\begin{equation}
F=Ng+\gamma_{\rm ox}+\gamma_{\rm int}-\gamma_{\rm m}.
\end{equation}
By \eqref{eq:saving} its saving is
\begin{equation}
S_\infty=\gamma_{\rm m}-\gamma_{\rm ox}-\gamma_{\rm int}.
\label{eq:sinf}
\end{equation}
If the termination is not stoichiometric, $\gamma_{\rm ox}$ depends on $\Delta\mu$. Its value at $\Delta\mu=g$ then enters \eqref{eq:sinf}, and the excess oxygen is counted in $N$.

Separating metal from oxide costs $W_{\rm adh}=\gamma_{\rm m}+\gamma_{\rm ox}-\gamma_{\rm int}$, and cleaving the oxide costs $W_{\rm coh}=2\gamma_{\rm ox}$. Subtraction gives
\begin{equation}
S_\infty=W_{\rm adh}-W_{\rm coh}.
\label{eq:adhesion}
\end{equation}
A thick film therefore has a positive saving when the oxide binds more strongly to the metal than to itself.

A thin film lacks part of both energies. To see how much, let two layers of kinds $a,b$ at a distance of $r$ layers attract with energy $-V_{ab}q^r$ per area, $0<q<1$. The attraction across a cut between two half-infinite stacks is
\begin{equation}
W_{ab}=V_{ab}\sum_{i,l=0}^{\infty}q^{i+l+1}
=\frac{V_{ab}\,q}{(1-q)^2}.
\end{equation}
If one stack has $n$ layers, the sum over $i$ stops at $n-1$. Since $\sum_{i=0}^{n-1}q^i=(1-q^n)/(1-q)$, the result is $W_{ab}(1-q^n)$.

Now take $n$ layers out of the bulk oxide. The bulk energy assigns to them half of each pair shared with the oxide outside. Two sides are lost, each contributing $\tfrac12W_{\rm coh}(1-q^n)$, so the free slab lies $W_{\rm coh}(1-q^n)$ above the bulk. Placing it on the metal gains $W_{\rm adh}(1-q^n)$. With $\nu$ oxygen atoms per area in each layer, and with a cost $\kappa$ per O that persists at all thicknesses, the saving becomes
\begin{equation}
S_n=S_\infty(1-q^n)-n\nu\kappa .
\label{eq:sn}
\end{equation}
The law $1-q^n$ belongs to this interaction model; dispersion forces decay as a power of thickness and are estimated below.

\subsection{Growth layer by layer}

From \eqref{eq:sn},
\begin{equation}
S_{n+1}-S_n=S_\infty q^n(1-q)-\nu\kappa ,
\end{equation}
because $(1-q^{n+1})-(1-q^n)=q^n(1-q)$. The oxygen contents differ by $\nu$, so the films $n$ and $n+1$ exchange stability at
\begin{equation}
g-\Delta\mu_{n\to n+1}=\frac{S_\infty q^n(1-q)}{\nu}-\kappa .
\label{eq:step}
\end{equation}
For $S_\infty>0$ the right side falls with $n$, so successive layers are added in order as the oxygen potential rises.

For $\kappa=0$, layer $n+1$ is present at a distance $\delta=g-\Delta\mu$ below coexistence if $q^n>\nu\delta/[S_\infty(1-q)]$. Taking logarithms and dividing by $\ln q<0$ gives
\begin{equation}
n<\frac{\ln\{S_\infty(1-q)/(\nu\delta)\}}{\ln(1/q)} .
\end{equation}
In this model the thickness grows logarithmically without limit as $\delta\to0$. A dispersion term of the size estimated below overtakes the exponential after a few layers: depending on its sign, it either stops the growth (at three layers for the example below with $\kappa=0$) or changes it to $n\propto\delta^{-1/3}$. For $\kappa>0$, $\delta$ is replaced by $\delta+\kappa$, and the coherent film remains finite at coexistence. For $S_\infty<0$ and $\kappa\ge0$ every $S_n$ of \eqref{eq:sn} is negative and no film is stable below coexistence. This, and the ordered addition of layers, rest on using one $q$ for both kinds of pairs. With separate factors, $S_n=W_{\rm adh}(1-q_a^n)-W_{\rm coh}(1-q_c^n)-n\nu\kappa$, and a thin film can be stable although $S_\infty<0$: $W_{\rm adh}=1.1$ and $W_{\rm coh}=1.2$~J/m$^2$ with $q_a=0.05$, $q_c=0.2$ and $\kappa=0$ give $S_1=+0.085$~J/m$^2$.

One source of $\kappa$ is misfit strain. Let an elastically isotropic film with Young's modulus $Y$ and Poisson ratio $\nu_P$ be strained by $\epsilon$ in both in-plane directions, with no normal stress. Hooke's law, $\epsilon=(1-\nu_P)\sigma_\parallel/Y$, gives the in-plane stress $\sigma_\parallel=Y\epsilon/(1-\nu_P)$. The energy density is $\tfrac12(\sigma_\parallel\epsilon+\sigma_\parallel\epsilon)$. Multiplying by the layer height $c$ and dividing by $\nu$ gives
\begin{equation}
\kappa=\frac{Y\epsilon^2}{1-\nu_P}\frac{c}{\nu}.
\label{eq:strain}
\end{equation}
Misfit dislocations can remove this cost at the price of a larger interface energy. Such a relaxed film enters \eqref{eq:window} as a further phase.

\subsection{Polar films}

Let each oxide layer consist of planes with charge per area $+\sigma$ and $-\sigma$, a distance $d_1$ apart, with a gap $d_2$ to the next layer or to the metal, and $c=d_1+d_2$. The outermost plane carries an additional compensating charge $\delta_c$, and the metal surface carries $-\delta_c$. The whole is neutral, so no field exists outside. In Gaussian units the displacement is $4\pi$ times the charge per area to its left:
\begin{equation}
D_2=-4\pi\delta_c,\qquad D_1=4\pi(\sigma-\delta_c).
\end{equation}
With energy density $D^2/(8\pi\varepsilon_r)$ in a uniform dielectric, the energy per layer and area is
\begin{align}
u&=\frac{2\pi}{\varepsilon_r}
\left[\delta_c^2d_2+(\sigma-\delta_c)^2d_1\right]\nonumber\\
&=\frac{2\pi}{\varepsilon_r}
\left[c\,\delta_c^2-2\sigma d_1\delta_c+\sigma^2d_1\right]\nonumber\\
&=\frac{2\pi}{\varepsilon_r}
\left[c\left(\delta_c-\frac{\sigma d_1}{c}\right)^2
+\frac{\sigma^2d_1d_2}{c}\right].
\label{eq:polar}
\end{align}
The last line completes the square and uses $d_1-d_1^2/c=d_1d_2/c$. At $\delta_c=\sigma d_1/c$ the potential drop $D_1d_1+D_2d_2$ across a layer vanishes, as it does in the bulk without a mean field. The last term is therefore already part of $g$. With the mismatch $\eta=\delta_c-\sigma d_1/c$, the extra cost is
\begin{equation}
\nu\kappa_{\rm pol}=\frac{2\pi c}{\varepsilon_r}\eta^2
\label{eq:mismatch}
\end{equation}
per layer. It adds to $\nu\kappa$ in \eqref{eq:sn}. Compensation by charge transfer, reconstruction or changed composition has a price of its own, which belongs to $\gamma_{\rm ox}$ and $\gamma_{\rm int}$.

\subsection{From oxygen potential to pressure}

For an ideal gas, $\Delta\mu$ is half the molecular chemical potential:
\begin{equation}
\Delta\mu=-\frac{kT}{2}\ln\left[
\frac{kT}{p\lambda^3}\;3\;\frac{T}{2\Theta_r}\;
\frac{1}{1-e^{-\Theta_v/T}}\right],
\label{eq:gas}
\end{equation}
where $\lambda=(2\pi\hbar^2/mkT)^{1/2}$, $m$ is the molecular mass, $k\Theta_r=\hbar^2/2I$ with moment of inertia $I$, and $k\Theta_v$ is the vibrational quantum. The factors describe translation, the electronic spin triplet, rotation for $T\gg\Theta_r$ (halved because the nuclei are identical), and vibration counted from its ground state. At fixed $T$ the pressure enters as $\tfrac12kT\ln p$, so two edges are related by
\begin{equation}
\frac{p_2}{p_1}=\exp\left[\frac{2(\Delta\mu_2-\Delta\mu_1)}{kT}\right].
\label{eq:pratio}
\end{equation}

\subsection{Worked example}

The parameters are round values loosely modelled on palladium in dilute oxygen at 700~K. Measured decomposition of PdO corresponds rather to $g\approx-1.2$~eV and a bulk edge near $10^{-4}$~Torr at this temperature, so the pressures and temperatures below are not those of palladium. Let $g=-1.00$~eV, $\gamma_{\rm m}=1.60$, $\gamma_{\rm ox}=0.60$ and $\gamma_{\rm int}=0.40$~J/m$^2$. Then $S_\infty=0.60$~J/m$^2$, or 3.745~eV/nm$^2$. Each layer has $\nu=10$~nm$^{-2}$, $c=0.25$~nm and $q=0.10$. A misfit of 2\% with $Y=100$~GPa and $\nu_P=0.30$ gives $\kappa=8.9$~meV from \eqref{eq:strain}. The charges are first taken as fully compensated. Equation \eqref{eq:sn} yields
\begin{align}
S_1&=3.745(0.90)-0.089=3.281\ {\rm eV/nm^2},\nonumber\\
S_2&=3.745(0.99)-0.178=3.529\ {\rm eV/nm^2}.
\end{align}
The third layer lowers the saving to 3.474~eV/nm$^2$.

The competitor is a quarter-monolayer of chemisorbed oxygen on 13 metal sites per nm$^2$, so $N_a=3.25$~nm$^{-2}$. With adsorption energy $E_a=-1.50$~eV per O, $F_a=N_aE_a$ and
\begin{equation}
S_a=N_a(g-E_a)=3.25(0.50)=1.625\ {\rm eV/nm^2}.
\label{eq:adlayer}
\end{equation}
Against clean metal alone the one-layer film would have a width of $3.281/10=0.328$~eV. The adlayer reduces the film window to
\begin{equation}
w=\frac{S_1-S_a}{\nu-N_a}
=\frac{3.281-1.625}{6.75}=0.245\ {\rm eV}.
\label{eq:width}
\end{equation}
As $\Delta\mu$ rises, the clean metal gives way to the adlayer at $-1.500$~eV, the adlayer to one oxide layer at $-1.245$~eV, and one layer to two at $-1.025$~eV. At coexistence the third layer is still 5.5~meV short of stability, because the strain cost exceeds its gain.

At 700~K the film window runs from $2.8\times10^{-5}$ to $9.6\times10^{-2}$~Torr, a pressure ratio of about $3.4\times10^3$ by \eqref{eq:pratio}. At a fixed 0.01~Torr, and with solid free energies held constant, it runs from 805~K down to 659~K.

A relaxed film could compete near coexistence. If its dislocations cost energy, its saving is below $S_\infty$ and exceeds $S_2$ by less than $3.745-3.529=0.216$~eV/nm$^2$. If relaxation requires at least ten layers, \eqref{eq:pairlow} confines such a film to less than $0.216/80$~eV, about 3~meV, below coexistence.

\subsection{Two ways to lose the window}

Stronger chemisorption raises $S_a$. The one-layer film disappears first, when its gain per added oxygen over the adlayer falls to that of the second layer, $(3.529-3.281)/10=0.0248$~eV. This gives $S_a=3.281-6.75(0.0248)=3.11$~eV/nm$^2$, or $E_a\approx-1.96$~eV. Beyond this value the adlayer passes directly to two oxide layers. All films lose their windows when $S_a$ reaches the largest film saving:
\begin{equation}
E_a\le g-\frac{\max_nS_n}{N_a}
=-1-\frac{3.529}{3.25}\approx-2.09\ {\rm eV}.
\end{equation}
In the opposite limit, $E_a>-1.328$~eV, the film displaces clean metal before the adlayer can form. The oxide parameters and the coverage are held fixed in these comparisons.

Charge mismatch is the second route. For planes with one elementary charge per O, $d_1=0.125$~nm and $\varepsilon_r=5$, full compensation needs 0.50~$e$ per O. Without it, \eqref{eq:mismatch} gives 1.13~eV per O, far above the 0.328~eV that one layer saves relative to clean metal. One layer can afford at most $S_1-S_a=1.656$~eV/nm$^2$ before the adlayer wins at coexistence. The cost is quadratic in the mismatch and equals 11.31~eV/nm$^2$ at 0.50~$e$, so
\begin{equation}
|\eta|_{\max}/\nu=0.50\,e\,\sqrt{\frac{1.656}{11.31}}=0.19\,e
\quad\text{per O}.
\end{equation}
Thicker films tolerate less: two layers can afford only $(3.529-1.625)/2=0.952$~eV/nm$^2$ each. These figures hold for a mismatch kept fixed. At the one-layer limit the potential drops by about 1.7~V across the layer, and without any compensation by 4.5~V. These are mean fields of about 7 and 18~V/nm, well above the breakdown fields of bulk oxides. If the band gap and band alignment cannot sustain such a drop, charge flows between metal and film and reduces the mismatch. The uniform dielectric constant is also a rough description of a single layer, so this limit is an estimate.

\subsection{Reliability and the real surface}

The lower film edge depends on energy differences divided by $\nu-N_a=6.75$~nm$^{-2}$. An error of 0.1~J/m$^2$ in $S_\infty$ moves it by 83~meV. A completely random adlayer at the same coverage is stabilized by configurational entropy, which raises the edge by 65~meV relative to the ordered layer if its energy per O is unchanged. This is not an upper bound: a disordered adlayer can also change its coverage, and without repulsion between the oxygen atoms it would fill all sites and leave no film window. For dispersion, the continuum energy of a film of thickness $d$ has the magnitude $|A|/(12\pi d^2)$ per area, where $A$ is the Hamaker constant. With $|A|=0.5$~eV and $d=c$ it is 0.21~eV/nm$^2$, which divided by $\nu-N_a$ moves the edge by 31~meV; at atomic thickness this is only a measure of size. If all three narrow the window by these amounts, 65~meV of the 245~meV remain. The common decay factor is a further assumption: with $q_a=0.05$ for metal--oxide and $q_c=0.2$ for oxide--oxide pairs the film window is 440~meV, and with the two values exchanged it is 90~meV and the one-layer film is skipped. With three oxygen modes of 50~meV in the bulk oxide, modes 10\% softer in the film would instead lower the edge by 30~meV if the adlayer is unchanged.

The two-layer range of 25~meV is less secure. Between $d=c$ and $d=2c$ the dispersion energy changes by three quarters of its one-layer value; divided by $\nu$, this moves the edge between one and two layers by 16~meV. By \eqref{eq:step} the range itself depends on the assumed $q$ and misfit; with $q=0.05$ it would be only 9~meV. These inputs do not establish a separate two-layer phase.

Thermal vibrations that are the same in all phases shift the absolute pressures but leave the window width unchanged. The solid energies chosen in the example are now read as values without thermal excitation of vibrations. Including it for three oxygen modes of 50~meV lowers the free energy of solid oxygen by 104~meV per O at 700~K. If the modes are the same in all phases, every edge moves down by this amount and every width is unchanged, but the pressures are multiplied by 0.032. The bulk edge then lies near $3\times10^{-3}$ instead of $10^{-1}$~Torr.

Palladium does form ultrathin surface oxides, which makes this regime relevant, but the numbers above are not predictions for a particular facet. The interface energy, decay factor, elastic modulus and dielectric constant are model choices. A working catalyst also breaks the equilibrium assumption: a fuel consumes oxygen, and slow nucleation can preserve a film outside its window or delay the bulk oxide. Those shifts depend on reaction rates and cannot be obtained from \eqref{eq:window}. For a flat surface close to equilibrium with O$_2$, the choice among ordered phases of fixed composition follows from \eqref{eq:window} once their free energies have been computed with errors well below the width sought. Steps and disorder need separate estimates. The numerical output lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
bulk oxide formation g: -1.00 eV per O
metal surface energy: 1.60 J/m2
oxide surface energy: 0.60 J/m2
interface energy: 0.40 J/m2
thick-film saving S_inf: 0.60 J/m2
thick-film saving S_inf: 3.7449 eV/nm2
oxygen per area and layer nu: 10.0 nm^-2
layer height c: 0.25 nm
decay factor q: 0.10 per layer
Young modulus: 100 GPa
Poisson ratio: 0.30 (no unit)
misfit strain: 2.0 percent
strain cost kappa: 8.92 meV per O
metal sites per area: 13.0 nm^-2
adlayer coverage: 0.25 per site
adsorption energy: -1.50 eV per O
adlayer oxygen density: 3.25 nm^-2
adlayer saving: 1.6250 eV/nm2
film saving, 1 layer(s): 3.2813 eV/nm2
film saving, 2 layer(s): 3.5291 eV/nm2
film saving, 3 layer(s): 3.4737 eV/nm2
one-layer width against clean metal only: 0.3281 eV
film width against adlayer: 0.2454 eV
second-layer range below coexistence: 24.8 meV
third-layer g-mu (negative: not reached): -5.5 meV
O2 bond length input: 0.121 nm
O2 vibration input: 1580 cm^-1
temperature: 700 K
edge clean/adlayer: -1.5000 eV; 6.06e-09 Torr at 700 K; 952 K at 0.01 Torr
edge adlayer/one layer: -1.2454 eV; 2.81e-05 Torr at 700 K; 805 K at 0.01 Torr
edge one/two layers: -1.0248 eV; 4.22e-02 Torr at 700 K; 674 K at 0.01 Torr
edge film/bulk oxide: -1.0000 eV; 9.60e-02 Torr at 700 K; 659 K at 0.01 Torr
pressure ratio across film window: 3.41e+03 (no unit)
adsorption energy closing all film windows: -2.086 eV per O
plane charge: 1.00 e per O
polar gap d1: 0.125 nm
dielectric constant: 5.0 (no unit)
uncompensated polar cost: 1.131 eV per O
full compensating charge: 0.500 e per O
largest charge mismatch with a window: 0.191 e per O
solid oxygen mode energy: 50 meV
common thermal shift of solid oxygen: -103.8 meV per O
pressure factor from common shift: 0.032 (no unit)
film edge shift, modes 10% softer: -29.7 meV
film edge shift, random adlayer: 65.3 meV
film edge shift, 0.1 J/m2 error: 83.2 meV
Hamaker constant magnitude: 0.50 eV
film edge shift, dispersion magnitude: 31.4 meV
second-layer edge shift, dispersion: 15.9 meV
film width left after adverse shifts: 65.4 meV
random phases with S>0 but no window: 633 of 1500 phases
\end{verbatim}
